# Diffuse Radical Transport in a Trench with a View-Factor Matrix: test program

```python
# RESULT UNDER TEST
# Free-molecular radicals in a long convex trench, cosine emission everywhere:
#     g_i = f_i + sum_j F_ij (1 - s_j) g_j
# g_i  : flux onto strip i divided by the flux through the mouth
# F_ij : probability that a radical emitted by strip i next lands on strip j
# f_i  : the same probability for the mouth;  s_j : sticking probability
# Exchange lengths E_ij = L_i F_ij come from the crossed-strings rule.
# Claims: L_i F_ij = L_j F_ji, particles are conserved, and g = 1 when s = 0.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def boundary(corners, counts, grade=1.0):
    """Nodes counterclockwise: left wall down, floor, right wall up."""
    nodes = [np.array(corners[0], float)]
    for a, b, n in zip(corners[:-1], corners[1:], counts):
        a, b = np.array(a, float), np.array(b, float)
        for t in (np.arange(1, n + 1) / n) ** grade:
            nodes.append(a + t * (b - a))
    return np.array(nodes)


def exchange(nodes):
    """Crossed-strings exchange lengths; the last element is the mouth."""
    r = np.linalg.norm(nodes[:, None] - nodes[None], axis=2)
    e = 0.5 * (r + np.roll(r, (-1, -1), (0, 1))
               - np.roll(r, -1, 0) - np.roll(r, -1, 1))
    np.fill_diagonal(e, 0.0)
    return e, np.linalg.norm(np.roll(nodes, -1, 0) - nodes, axis=1)


def solve_flux(e, lengths, stick):
    view = e[:-1, :-1] / lengths[:-1, None]
    to_mouth = e[:-1, -1] / lengths[:-1]
    return np.linalg.solve(np.eye(len(stick)) - view * (1 - stick), to_mouth)


def budget(e, lengths, stick, g):
    """Captured and returned fractions of the radicals that enter."""
    captured = np.sum(lengths[:-1] * stick * g) / lengths[-1]
    returned = np.sum(e[:-1, -1] * (1 - stick) * g) / lengths[-1]
    return captured, returned


def rectangle(width, depth, per_width):
    n_wall = int(round(per_width * depth / width))
    nodes = boundary([(0, depth), (0, 0), (width, 0), (width, depth)],
                     (n_wall, per_width, n_wall))
    e, lengths = exchange(nodes)
    floor = np.zeros(len(nodes) - 1, bool)
    floor[n_wall:n_wall + per_width] = True
    return nodes, e, lengths, floor


# ---- view factors against independent integrals, graded tapered trench ----
test_nodes = boundary([(-0.2, 2), (0, 0), (1, 0), (1.3, 2)], (5, 4, 6), 1.3)
test_e, test_len = exchange(test_nodes)
test_end = np.roll(test_nodes, -1, 0)
tangent = (test_end - test_nodes) / test_len[:, None]
normal = np.column_stack([-tangent[:, 1], tangent[:, 0]])
gx, gw = np.polynomial.legendre.leggauss(40)
gx, gw = 0.5 * (gx + 1), 0.5 * gw
angular = np.zeros_like(test_e)
for i in range(len(test_nodes)):
    for x, w in zip(gx, gw):
        ray = test_nodes - (test_nodes[i] + x * (test_end[i] - test_nodes[i]))
        sine = ray @ tangent[i] / np.linalg.norm(ray, axis=1)
        angular[i] += w * 0.5 * np.abs(np.roll(sine, -1) - sine)
    angular[i, i] = 0.0
err_strings = np.max(np.abs(angular - test_e / test_len[:, None]))
flow = test_len[:, None] * angular
err_reciprocity = np.max(np.abs(flow - flow.T))
err_closure = np.max(np.abs(angular.sum(1) - 1))
asymmetry = np.max(np.abs(angular - angular.T))
assert err_strings < 1e-8 and err_reciprocity < 1e-8 and err_closure < 1e-8
assert asymmetry > 0.05      # the lengths in the reciprocity law matter


def exchange_3d(i, j):
    """Cosine law integrated over both strips and along the trench."""
    p = test_nodes[i] + gx[:, None] * (test_end[i] - test_nodes[i])
    q = test_nodes[j] + gx[:, None] * (test_end[j] - test_nodes[j])
    sep = q[None] - p[:, None]
    px, pw = np.polynomial.legendre.leggauss(80)
    phi = 0.5 * np.pi * px
    z, dz = np.tan(phi), 0.5 * np.pi * pw / np.cos(phi) ** 2
    dist2 = np.sum(sep ** 2, 2)[:, :, None] + z ** 2
    cosines = (sep @ normal[i]) * (-(sep @ normal[j]))
    inner = np.sum(cosines[:, :, None] / (np.pi * dist2 ** 2) * dz, axis=2)
    return test_len[i] * test_len[j] * gw @ inner @ gw


err_3d = max(abs(exchange_3d(i, j) / test_e[i, j] - 1)
             for i, j in ((1, 7), (1, 12), (7, len(test_nodes) - 1)))
assert err_3d < 1e-6

# ---- zero sticking in tapered and re-entrant trenches ----
err_zero = 0.0
for mouth_left, mouth_right in ((-0.2, 1.3), (0.2, 0.7)):
    shape = boundary([(mouth_left, 2), (0, 0), (1, 0), (mouth_right, 2)],
                     (5, 4, 6), 1.3)
    e0, l0 = exchange(shape)
    g0 = solve_flux(e0, l0, np.zeros(len(l0) - 1))
    err_zero = max(err_zero, np.max(np.abs(g0 - 1)))
assert err_zero < 1e-11

# ---- worked example: rough values for F atoms in a silicon trench ----
W, H = 500.0, 5000.0                    # nm
S_WALL, S_FLOOR = 0.02, 0.2
T_GAS, P_TOTAL, P_F = 300.0, 20.0, 2.0  # K, mTorr, mTorr
aspect = H / W


def example(per_width, s_wall=S_WALL, s_floor=S_FLOOR, depth=H):
    nodes, e, lengths, floor = rectangle(W, depth, per_width)
    stick = np.where(floor, s_floor, s_wall)
    g = solve_flux(e, lengths, stick)
    return nodes, e, lengths, floor, stick, g


mesh_flux = []
for per_width in (10, 20, 40):
    nodes, e, lengths, floor, stick, g = example(per_width)
    mesh_flux.append(g[floor].mean())
floor_flux = mesh_flux[-1]
assert abs(mesh_flux[2] - mesh_flux[1]) < 0.5 * abs(mesh_flux[1] - mesh_flux[0])
assert abs(mesh_flux[2] / mesh_flux[1] - 1) < 2e-3
captured, returned = budget(e, lengths, stick, g)
err_budget = abs(captured + returned - 1)
assert err_budget < 1e-11
floor_capture = np.sum((lengths[:-1] * stick * g)[floor]) / W
left = np.arange(np.flatnonzero(floor)[0])
wall_depth = H - 0.5 * (nodes[left, 1] + nodes[left + 1, 1])
wall_flux = [np.interp(q * H, wall_depth, g[left]) for q in (0.25, 0.5, 0.75)]
wall_mean = g[left].mean()

# Full sticking: only the direct line of sight remains.
direct = np.sqrt(1 + aspect ** 2) - aspect
g_one = example(20, 1.0, 1.0)
sight = quad(lambda x: 0.5 * ((W - x) / np.hypot(W - x, H)
                              + x / np.hypot(x, H)), 0, W)[0] / W
assert abs(g_one[5][g_one[3]].mean() - sight) < 1e-10
assert abs(direct - sight) < 1e-10

# Three strips: conserving but inaccurate.
n3, e3, l3 = None, None, None
n3 = boundary([(0, H), (0, 0), (W, 0), (W, H)], (1, 1, 1))
e3, l3 = exchange(n3)
s3 = np.array([S_WALL, S_FLOOR, S_WALL])
g3 = solve_flux(e3, l3, s3)
f3 = e3 / l3[:, None]
err_budget3 = abs(sum(budget(e3, l3, s3, g3)) - 1)
assert err_budget3 < 1e-12 and abs(g3[1] / floor_flux - 1) > 0.1

# Midpoint kernel: reciprocal, but its rows do not close.
nm, em, lm, fm = rectangle(W, H, 20)
mid = 0.5 * (nm + np.roll(nm, -1, 0))
tan_m = (np.roll(nm, -1, 0) - nm) / lm[:, None]
nor_m = np.column_stack([-tan_m[:, 1], tan_m[:, 0]])
sep = mid[None] - mid[:, None]
r_mid = np.linalg.norm(sep, axis=2)
np.fill_diagonal(r_mid, 1.0)
cos_i = np.einsum('ijk,ik->ij', sep, nor_m) / r_mid
cos_j = -np.einsum('ijk,jk->ij', sep, nor_m) / r_mid
e_mid = lm[:, None] * lm[None] * cos_i * cos_j / (2 * r_mid)
e_mid[:, -1], e_mid[-1, :] = em[:, -1], em[-1, :]
assert np.max(np.abs(e_mid - e_mid.T)) < 1e-9 * W
no_stick = np.zeros(len(lm) - 1)
g_mid = solve_flux(e_mid, lm, no_stick)
mid_floor = g_mid[fm].mean()
mid_return = budget(e_mid, lm, no_stick, g_mid)[1]
assert abs(mid_floor - 1) > 1e-3 and abs(mid_return - 1) > 1e-3

# Bounce iteration at zero sticking against the spectral radius.
scale = np.sqrt(lm[:-1])
radius = np.max(np.abs(np.linalg.eigvalsh(
    em[:-1, :-1] / scale[:, None] / scale[None])))
view_m, mouth_m = em[:-1, :-1] / lm[:-1, None], em[:-1, -1] / lm[:-1]
g_iter, sweeps = np.zeros(len(lm) - 1), 0
while np.max(np.abs(g_iter - 1)) > 1e-6 and sweeps < 20000:
    g_iter = mouth_m + view_m @ g_iter
    sweeps += 1
sweeps_predicted = np.log(1e-6) / np.log(radius)
assert radius < 1 and abs(sweeps / sweeps_predicted - 1) < 0.05


# ---- three-dimensional Monte Carlo flights ----
def cosine_direction(axis, inward):
    n = len(axis)
    rows = np.arange(n)
    u, phi = 1 - rng.random(n), 2 * np.pi * rng.random(n)
    d = np.empty((n, 3))
    d[rows, axis] = inward * np.sqrt(u)
    d[rows, (axis + 1) % 3] = np.sqrt(1 - u) * np.cos(phi)
    d[rows, (axis + 2) % 3] = np.sqrt(1 - u) * np.sin(phi)
    return d


def trace(n, from_floor, s_wall, s_floor, length=1e12, specular=0.0):
    """Per-particle escape flag, number of floor hits and path length."""
    box = np.array([W, H, length])
    pos = rng.random((n, 3)) * box
    pos[:, 1] = 0.0 if from_floor else H
    d = cosine_direction(np.ones(n, int),
                         np.full(n, 1.0 if from_floor else -1.0))
    ident = np.arange(n)
    escaped, hits, path = np.zeros(n), np.zeros(n), np.zeros(n)
    while ident.size:
        rows = np.arange(ident.size)
        dist = np.where(d > 0, box - pos, -pos) / d
        axis = dist.argmin(1)
        step = dist[rows, axis]
        up = d[rows, axis] > 0
        pos = np.clip(pos + d * step[:, None], 0, box)
        pos[rows, axis] = np.where(up, box[axis], 0.0)
        path[ident] += step
        out, low = (axis == 1) & up, (axis == 1) & ~up
        escaped[ident[out]] = 1
        hits[ident[low]] += 1
        keep = ~out & (rng.random(ident.size)
                       >= np.where(low, s_floor, s_wall))
        old, axis, up = d[keep], axis[keep], up[keep]
        pos, ident = pos[keep], ident[keep]
        d = cosine_direction(axis, np.where(up, -1.0, 1.0))
        if specular > 0:
            old[np.arange(len(axis)), axis] *= -1
            mirror = rng.random(len(axis)) < specular
            d[mirror] = old[mirror]
    return escaped, hits, path


def mean_se(a):
    return a.mean(), a.std() / np.sqrt(len(a))


N_MC = 200000
esc_f, hit_f, path_f = trace(N_MC, False, S_WALL, S_FLOOR)
mc_forward, se_forward = mean_se(hit_f)
mc_return, se_return = mean_se(esc_f)
mc_reverse, se_reverse = mean_se(trace(N_MC, True, S_WALL, S_FLOOR)[0])
assert abs(mc_forward - floor_flux) < 4.5 * se_forward
assert abs(mc_return - returned) < 4.5 * se_return
assert abs(mc_reverse - floor_flux) < 4.5 * se_reverse
_, hit_0, path_0 = trace(N_MC // 2, False, 0.0, 0.0)
mc_zero, se_zero = mean_se(hit_0)
path_zero, se_path = mean_se(path_0)
assert abs(mc_zero - 1) < 4.5 * se_zero
assert abs(path_zero - 4 * H) < 4.5 * se_path

# ---- fluxes, etch rate and neglected effects ----
mtorr = const.torr * 1e-3
kT = const.k * T_GAS
mass_f = 18.998 * const.atomic_mass
speed = np.sqrt(8 * kT / (np.pi * mass_f))
flux0 = P_F * mtorr / kT * speed / 4                       # m^-2 s^-1
a_si = const.physical_constants['lattice parameter of silicon'][0]
n_si = 8 / a_si ** 3
to_nm_min = 1e9 * 60
rate_flat = S_FLOOR * flux0 / (4 * n_si) * to_nm_min
rate_floor = rate_flat * floor_flux
rate_side = S_WALL * wall_mean * flux0 / (4 * n_si) * to_nm_min
DIAMETER = 0.4e-9                                          # m, rough
free_path = kT / (np.sqrt(2) * np.pi * DIAMETER ** 2 * P_TOTAL * mtorr)
collisions = path_f.mean() * 1e-9 / free_path
transit = 4 * H * 1e-9 / speed
floor_motion = rate_floor / 60 * transit                   # nm
TRENCH_LENGTH, SPECULAR = 20000.0, 0.1
finite, se_finite = mean_se(
    trace(N_MC, True, S_WALL, S_FLOOR, length=TRENCH_LENGTH)[0])
mirror_flux, se_mirror = mean_se(
    trace(N_MC, True, S_WALL, S_FLOOR, specular=SPECULAR)[0])
wall_low, wall_high = [x[5][x[3]].mean() for x in
                       (example(20, S_WALL / 2), example(20, S_WALL * 2))]

# Floor saturation: each ion frees a limited number of fluorinated sites.
ION_FLUX, F_PER_ION = 1e20, 20.0                           # m^-2 s^-1, rough
supply_ratio = S_FLOOR * flux0 / (F_PER_ION * ION_FLUX)
s_sat, change = stick.copy(), 1.0
for _ in range(100):
    g_sat = solve_flux(e, lengths, s_sat)
    s_new = np.where(floor, S_FLOOR / (1 + supply_ratio * g_sat), S_WALL)
    change = np.max(np.abs(s_new - s_sat))
    s_sat = s_new
    if change < 1e-10:
        break
assert change < 1e-10
s_flat_sat = S_FLOOR / (1 + supply_ratio)
rate_floor_sat = rate_flat * np.mean((s_sat * g_sat)[floor]) / S_FLOOR
rate_flat_sat = rate_flat * s_flat_sat / S_FLOOR

print(f"Trench width, depth: {W:.0f}, {H:.0f} nm; aspect ratio {aspect:.0f}")
print(f"Sticking wall, floor: {S_WALL}, {S_FLOOR}")
print(f"Gas: {T_GAS:.0f} K, total {P_TOTAL:.0f} mTorr, F {P_F:.0f} mTorr")
print(f"Strings vs angular integral, max error: {err_strings:.1e}")
print(f"Strings vs 3D integral, max relative error: {err_3d:.1e}")
print(f"Reciprocity error, angular integrals: {err_reciprocity:.1e}")
print(f"Largest |F_ij-F_ji| on that mesh: {asymmetry:.3f}")
print(f"Closure error, angular integrals: {err_closure:.1e}")
print(f"Zero-sticking error, tapered trenches: {err_zero:.1e}")
print(f"3 strips: F floor-mouth {f3[1, 3]:.5f}, floor-wall {f3[1, 0]:.5f}")
print(f"3 strips: F wall-wall {f3[0, 2]:.5f}, wall-floor {f3[0, 1]:.5f}")
print(f"3 strips: g wall {g3[0]:.4f}, g floor {g3[1]:.4f}")
print(f"3 strips: conservation error {err_budget3:.1e}")
for per_width, value in zip((10, 20, 40), mesh_flux):
    print(f"Floor g, {per_width} strips per width: {value:.5f}")
print(f"Number of strips in finest mesh: {len(g)}")
print("Wall g at 1/4, 1/2, 3/4 depth: "
      + ", ".join(f"{x:.4f}" for x in wall_flux))
print(f"Mean wall g: {wall_mean:.4f}")
print(f"Entering radicals captured: {captured:.4f}, returned {returned:.4f}")
print(f"Captured on floor {floor_capture:.4f}, "
      f"on walls {captured - floor_capture:.4f}")
print(f"Conservation error, finest mesh: {err_budget:.1e}")
print(f"Floor g at full sticking: {direct:.5f}")
print(f"MC floor g from mouth: {mc_forward:.4f} +- {se_forward:.4f}")
print(f"MC escape from floor: {mc_reverse:.4f} +- {se_reverse:.4f}")
print(f"MC returned fraction: {mc_return:.4f} +- {se_return:.4f}")
print(f"MC floor g, zero sticking: {mc_zero:.3f} +- {se_zero:.3f}")
print(f"MC path, zero sticking: {path_zero:.0f} +- {se_path:.0f} nm")
print(f"Four times depth: {4 * H:.0f} nm")
print(f"Midpoint kernel, s=0: floor g {mid_floor:.4f}, "
      f"out/in {mid_return:.4f}")
print(f"Spectral radius at s=0: {radius:.5f}")
print(f"Sweeps to 1e-6: {sweeps}, predicted {sweeps_predicted:.0f}")
for ratio in (1, 2, 5, 10, 20):
    case = example(20, depth=ratio * W)
    print(f"Aspect ratio {ratio}: floor g {case[5][case[3]].mean():.4f}")
print(f"Mean F speed: {speed:.1f} m/s")
print(f"Mouth flux: {flux0 * 1e-4:.3e} cm^-2 s^-1")
print(f"Floor flux: {flux0 * floor_flux * 1e-4:.3e} cm^-2 s^-1")
print(f"Silicon atom density: {n_si * 1e-6:.3e} cm^-3")
print(f"Etch rate flat, floor: {rate_flat:.1f}, {rate_floor:.1f} nm/min")
print(f"Neglected: mean free path {free_path * 1e3:.2f} mm "
      f"(diameter {DIAMETER * 1e9:.1f} nm)")
print(f"Mean path in example {path_f.mean():.0f} nm; "
      f"collisions per radical {collisions:.4f}")
print(f"Transit {transit * 1e9:.1f} ns; floor moves {floor_motion:.1e} nm")
print(f"Length {TRENCH_LENGTH:.0f} nm: floor g {finite:.4f} "
      f"+- {se_finite:.4f}")
print(f"Specular part {SPECULAR}: floor g {mirror_flux:.4f} "
      f"+- {se_mirror:.4f}")
print(f"Wall sticking halved, doubled: floor g {wall_low:.4f}, "
      f"{wall_high:.4f}")
print(f"Side etch if wall loss etched: {rate_side:.1f} nm/min per wall")
print(f"Ion flux {ION_FLUX * 1e-4:.0e} cm^-2 s^-1, "
      f"F removed per ion {F_PER_ION:.0f}")
print(f"Saturating: flat {rate_flat_sat:.1f}, "
      f"floor {rate_floor_sat:.1f} nm/min")
print(f"Saturating: floor/flat rate {rate_floor_sat / rate_flat_sat:.4f}, "
      f"floor g {g_sat[floor].mean():.4f}")
print("verified")
```

Printed output:

```
Trench width, depth: 500, 5000 nm; aspect ratio 10
Sticking wall, floor: 0.02, 0.2
Gas: 300 K, total 20 mTorr, F 2 mTorr
Strings vs angular integral, max error: 1.8e-15
Strings vs 3D integral, max relative error: 1.2e-14
Reciprocity error, angular integrals: 1.0e-15
Largest |F_ij-F_ji| on that mesh: 0.424
Closure error, angular integrals: 4.4e-16
Zero-sticking error, tapered trenches: 3.6e-15
3 strips: F floor-mouth 0.04988, floor-wall 0.47506
3 strips: F wall-wall 0.90499, wall-floor 0.04751
3 strips: g wall 0.6356, g floor 0.6417
3 strips: conservation error 1.6e-15
Floor g, 10 strips per width: 0.38567
Floor g, 20 strips per width: 0.38556
Floor g, 40 strips per width: 0.38553
Number of strips in finest mesh: 840
Wall g at 1/4, 1/2, 3/4 depth: 0.6240, 0.4757, 0.3825
Mean wall g: 0.5153
Entering radicals captured: 0.2832, returned 0.7168
Captured on floor 0.0771, on walls 0.2061
Conservation error, finest mesh: 2.8e-12
Floor g at full sticking: 0.04988
MC floor g from mouth: 0.3852 +- 0.0023
MC escape from floor: 0.3869 +- 0.0011
MC returned fraction: 0.7179 +- 0.0010
MC floor g, zero sticking: 1.019 +- 0.008
MC path, zero sticking: 20220 +- 98 nm
Four times depth: 20000 nm
Midpoint kernel, s=0: floor g 1.0830, out/in 1.0209
Spectral radius at s=0: 0.97606
Sweeps to 1e-6: 578, predicted 570
Aspect ratio 1: floor g 0.8927
Aspect ratio 2: floor g 0.8061
Aspect ratio 5: floor g 0.6052
Aspect ratio 10: floor g 0.3856
Aspect ratio 20: floor g 0.1736
Mean F speed: 578.2 m/s
Mouth flux: 9.306e+17 cm^-2 s^-1
Floor flux: 3.588e+17 cm^-2 s^-1
Silicon atom density: 4.994e+22 cm^-3
Etch rate flat, floor: 559.0, 215.5 nm/min
Neglected: mean free path 2.19 mm (diameter 0.4 nm)
Mean path in example 10407 nm; collisions per radical 0.0048
Transit 34.6 ns; floor moves 1.2e-07 nm
Length 20000 nm: floor g 0.3714 +- 0.0011
Specular part 0.1: floor g 0.4142 +- 0.0011
Wall sticking halved, doubled: floor g 0.4746, 0.2795
Side etch if wall loss etched: 28.8 nm/min per wall
Ion flux 1e+16 cm^-2 s^-1, F removed per ion 20
Saturating: flat 289.6, floor 168.4 nm/min
Saturating: floor/flat rate 0.5814, floor g 0.4184
verified
```
